# Counting the real RHF solutions of stretched minimal-basis LiH: verification in Python

```python
"""Real RHF solutions of LiH with two valence electrons and a frozen Li+ core.

Claim: for psi=(a+t*b)/sqrt(N), N=1+2*s*t+t*t, the energy is stationary
at the real roots t of a quartic P(t). Its discriminant decides between two and
four solutions. a: Li 2s, b: H 1s, both orthogonal to the Li+ 1s core;
s: their overlap; R: bond length in bohr. STO-3G is used without Li 2p.
Independent energies come from the full four-electron density matrix.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto, scf

ion = gto.M(atom="Li 0 0 0", basis="sto-3g", charge=1, verbose=0)
ion_scf = scf.RHF(ion)
ion_scf.conv_tol = 1e-12
ion_scf.kernel()
assert ion_scf.converged
CORE = np.array([ion_scf.mo_coeff[0, 0], ion_scf.mo_coeff[1, 0], 0.0])
CORE_DENSITY = 2 * np.outer(CORE, CORE)


def molecule(R):
    return gto.M(atom=[["Li", (0, 0, 0)], ["H", (0, 0, R)]],
                 basis="sto-3g", unit="Bohr", verbose=0)


class Valence:
    def __init__(self, R):
        mol = molecule(R)
        keep = [0, 1, 5]
        pair = np.ix_(keep, keep)
        self.S = mol.intor("int1e_ovlp")[pair]
        self.H = (mol.intor("int1e_kin") + mol.intor("int1e_nuc"))[pair]
        eri = mol.intor("int2e")[np.ix_(keep, keep, keep, keep)]
        self.W = (eri - 0.5 * eri.transpose(0, 2, 1, 3)).reshape(9, 9)
        self.nuclear = mol.energy_nuc()
        columns = []
        for index in (1, 2):
            v = np.eye(3)[index]
            v = v - CORE * (CORE @ self.S @ v)
            columns.append(v / np.sqrt(v @ self.S @ v))
        self.X = np.column_stack(columns)
        core_fock = self.H + (self.W @ CORE_DENSITY.ravel()).reshape(3, 3)
        self.core_energy = (0.5 * np.sum(CORE_DENSITY * (self.H + core_fock))
                            + self.nuclear)
        self.M = self.X.T @ self.S @ self.X
        self.s = self.M[0, 1]
        self.h = self.X.T @ core_fock @ self.X
        self.g = np.einsum("pi,qj,rk,sl,pqrs->ijkl", self.X, self.X,
                           self.X, self.X, eri, optimize=True)
        g = self.g
        self.gpoly = np.array([
            g[0, 0, 0, 0], 4 * g[0, 0, 0, 1],
            2 * g[0, 0, 1, 1] + 4 * g[0, 1, 0, 1],
            4 * g[0, 1, 1, 1], g[1, 1, 1, 1]])

    def norm(self, t):
        return 1 + 2 * self.s * t + t * t

    def formula_energy(self, t):
        h = self.h
        N = self.norm(t)
        one = h[0, 0] + 2 * h[0, 1] * t + h[1, 1] * t * t
        two = sum(self.gpoly[k] * t**k for k in range(5))
        return self.core_energy + 2 * one / N + two / N**2

    def determinant(self, coefficients):
        v = self.X @ np.asarray(coefficients)
        v = v / np.sqrt(v @ self.S @ v)
        D = CORE_DENSITY + 2 * np.outer(v, v)
        F = self.H + (self.W @ D.ravel()).reshape(3, 3)
        return 0.5 * np.sum(D * (self.H + F)) + self.nuclear, F

    def quartic(self):
        """Coefficients in ascending powers of t."""
        s, h = self.s, self.h
        g0, g1, g2, g3, g4 = self.gpoly
        u0 = h[0, 1] - s * h[0, 0]
        u1 = h[1, 1] - h[0, 0]
        u2 = s * h[1, 1] - h[0, 1]
        return np.array([
            4 * u0 + g1 - 4 * s * g0,
            4 * (u1 + 2 * s * u0) + 2 * g2 - 2 * s * g1 - 4 * g0,
            4 * (u0 + 2 * s * u1 + u2) + 3 * (g3 - g1),
            4 * (u1 + 2 * s * u2) + 4 * g4 + 2 * s * g3 - 2 * g2,
            4 * u2 + 4 * s * g4 - g3])

    def discriminant(self):
        e, d, c, b, a = self.quartic()
        I = 12 * a * e - 3 * b * d + c * c
        J = (72 * a * c * e + 9 * b * c * d - 27 * a * d * d
             - 27 * e * b * b - 2 * c**3)
        return (4 * I**3 - J**2) / 27

    def count(self):
        return 4 if self.discriminant() > 0 else 2

    def roots(self):
        found = np.roots(self.quartic()[::-1])
        chosen = sorted(found, key=lambda z: abs(z.imag))[:self.count()]
        assert max(abs(z.imag) for z in chosen) < 1e-7
        return np.array(sorted(z.real for z in chosen))

    def orbitals(self, t):
        occupied = np.array([1.0, t]) / np.sqrt(self.norm(t))
        y = self.M @ occupied
        virtual = np.array([-y[1], y[0]])
        virtual /= np.sqrt(virtual @ self.M @ virtual)
        return occupied, virtual

    def analysis(self, t):
        o, v = self.orbitals(t)
        energy, full_fock = self.determinant(o)
        F = self.X.T @ full_fock @ self.X
        gap = v @ F @ v - o @ F @ o
        J = np.einsum("i,j,k,l,ijkl->", o, o, v, v, self.g)
        K = np.einsum("i,j,k,l,ijkl->", o, v, o, v, self.g)
        curvature = 4 * (gap + 3 * K - J)
        population = 2 * (1 + self.s * t) / self.norm(t)
        return energy, population, gap, curvature, o @ F @ v, J - 3 * K


def extrema_on_circle(model, points=1440):
    angles = np.arange(points) * np.pi / points + 0.000123
    energies = np.array([model.determinant((np.cos(x), np.sin(x)))[0]
                         for x in angles])
    slopes = np.sign(np.roll(energies, -1) - energies)
    return int(np.sum(slopes != np.roll(slopes, 1)))


def closest_pair(model):
    angles = np.sort(np.arctan(model.roots()))
    gaps = np.diff(np.append(angles, angles[0] + np.pi))
    index = int(np.argmin(gaps))
    return gaps[index], np.tan(angles[index] + gaps[index] / 2)


print("LiH, STO-3G without Li 2p, frozen Li+ core; energies in hartree")
print("R/bohr: number of real stationary solutions")
for R in (1.5, 2, 3, 4, 5, 6, 7, 8, 9, 10):
    model = Valence(R)
    number = model.count()
    assert extrema_on_circle(model) == number
    print(f"  {R:4.1f}: {number}")

for R in (1.5, 3.0, 10.0):
    model = Valence(R)
    p = model.quartic()
    for t in (-2.3, -0.6, 0.4, 1.7):
        energy = model.determinant((1, t))[0]
        assert abs(energy - model.formula_energy(t)) < 1e-9
        step = 2e-5
        slope = (model.determinant((1, t + step))[0]
                 - model.determinant((1, t - step))[0]) / (2 * step)
        predicted = np.polynomial.polynomial.polyval(t, p) / model.norm(t)**3
        assert abs(slope - predicted) < 1e-6
    h, g = model.h, model.g
    print(f"R={R:.1f} bohr: s={model.s:.6f}, E_core={model.core_energy:.6f}")
    print(f"  h_aa, h_ab, h_bb: {h[0,0]:.6f} {h[0,1]:.6f} {h[1,1]:.6f}")
    print("  (aa|aa) (aa|ab) (aa|bb): "
          f"{g[0,0,0,0]:.6f} {g[0,0,0,1]:.6f} {g[0,0,1,1]:.6f}")
    print("  (ab|ab) (ab|bb) (bb|bb): "
          f"{g[0,1,0,1]:.6f} {g[0,1,1,1]:.6f} {g[1,1,1,1]:.6f}")
    print("  p0..p4/hartree: " + " ".join(f"{x:.6f}" for x in p))
    derivative = np.polynomial.polynomial.polyder(p)
    for t in model.roots():
        energy, population, gap, curvature, coupling, _ = model.analysis(t)
        assert abs(coupling) < 1e-7
        o, v = model.orbitals(t)
        step = 1e-3
        plus = model.determinant(np.cos(step) * o + np.sin(step) * v)[0]
        minus = model.determinant(np.cos(step) * o - np.sin(step) * v)[0]
        numerical = (plus + minus - 2 * energy) / step**2
        assert abs(numerical - curvature) < 1e-5
        from_quartic = (np.polynomial.polynomial.polyval(t, derivative)
                        / (model.norm(t) * (1 - model.s**2)))
        assert abs(numerical - from_quartic) < 1e-5
        kind = "min" if curvature > 0 else "max"
        print(f"  t={t:.5f} E={energy:.6f} Li pop={population:.4f} "
              f"gap={gap:.5f} E''={curvature:.5f} {kind}")

scan = np.linspace(1.5, 10.0, 86)
values = [Valence(R).discriminant() for R in scan]
changes = [i for i in range(len(scan) - 1) if values[i] * values[i + 1] < 0]
print(f"Count changes found with 0.1 bohr scan step: {len(changes)}")
bohr_in_angstrom = physical_constants["Bohr radius"][0] * 1e10
for i in changes:
    critical = brentq(lambda R: Valence(R).discriminant(),
                      scan[i], scan[i + 1], xtol=1e-12, rtol=1e-14)
    side = 1 if values[i + 1] > 0 else -1
    near = Valence(critical + side * 1e-5)
    farther = Valence(critical + side * 4e-5)
    separation, merged_t = closest_pair(near)
    wider, _ = closest_pair(farther)
    assert abs(wider / separation - 2) < 0.04
    energy, population, gap, curvature, _, threshold = near.analysis(merged_t)
    assert abs(curvature) < 1e-3
    before, after = Valence(scan[i]).count(), Valence(scan[i + 1]).count()
    print(f"Critical R={critical:.6f} bohr = "
          f"{critical * bohr_in_angstrom:.6f} angstrom: {before} -> {after}")
    print(f"  merging t={merged_t:.5f}, E={energy:.6f}, "
          f"Li pop={population:.4f}")
    print(f"  gap={gap:.5f}, (oo|vv)-3(ov|ov)={threshold:.5f} hartree")
    print("  pair-angle ratio at distances 4e-5 and 1e-5 bohr: "
          f"{wider / separation:.4f}")

model = Valence(3.0)
lowest = min(model.analysis(t)[0] for t in model.roots())
relaxed = scf.RHF(molecule(3.0))
relaxed.conv_tol = 1e-11
relaxed.kernel()
assert relaxed.converged
assert relaxed.e_tot <= lowest + 1e-8
print(f"R=3 bohr: lowest two-function energy {lowest:.6f} hartree")
print(f"R=3 bohr: relaxed full STO-3G RHF {relaxed.e_tot:.6f} hartree")
print(f"Core-freezing plus omitted-2p cost {lowest - relaxed.e_tot:.6f} hartree")
print("no test failed")
```

Output:

```
LiH, STO-3G without Li 2p, frozen Li+ core; energies in hartree
R/bohr: number of real stationary solutions
   1.5: 2
   2.0: 2
   3.0: 2
   4.0: 2
   5.0: 4
   6.0: 4
   7.0: 4
   8.0: 4
   9.0: 4
  10.0: 4
R=1.5 bohr: s=0.531176, E_core=-6.465614
  h_aa, h_ab, h_bb: -0.540204 -0.450923 -0.855726
  (aa|aa) (aa|ab) (aa|bb): 0.282245 0.170681 0.339263
  (ab|ab) (ab|bb) (bb|bb): 0.134392 0.306796 0.784687
  p0..p4/hartree: -0.572880 -1.380985 -0.377785 0.732802 0.425571
  t=-0.56864 E=-7.033481 Li pop=1.9408 gap=-0.08661 E''=-1.07197 max
  t=1.33401 E=-7.524994 Li pop=0.8142 gap=0.48432 E''=1.84705 min
R=3.0 bohr: s=0.392658, E_core=-6.802043
  h_aa, h_ab, h_bb: -0.470027 -0.358087 -0.789135
  (aa|aa) (aa|ab) (aa|bb): 0.282245 0.112507 0.279059
  (ab|ab) (ab|bb) (bb|bb): 0.073889 0.224143 0.777827
  p0..p4/hartree: -0.687382 -1.596566 -0.163974 0.983108 0.518015
  t=-0.52203 E=-7.241162 Li pop=1.8434 gap=-0.17846 E''=-1.25610 max
  t=1.21121 E=-7.804346 Li pop=0.8634 gap=0.47504 E''=2.08037 min
R=10.0 bohr: s=0.007574, E_core=-7.035448
  h_aa, h_ab, h_bb: -0.280035 -0.006269 -0.566582
  (aa|aa) (aa|ab) (aa|bb): 0.282245 0.000940 0.099998
  (ab|ab) (ab|bb) (bb|bb): 0.000023 0.003287 0.774606
  p0..p4/hartree: -0.021386 -1.875302 0.002122 1.552379 0.018233
  t=-85.12771 E=-7.393898 Li pop=0.0001 gap=-0.28809 E''=-1.55170 max
  t=-1.10123 E=-7.563111 Li pop=0.9031 gap=0.09332 E''=1.67145 min
  t=-0.01140 E=-7.313150 Li pop=1.9999 gap=-0.36886 E''=-1.87493 max
  t=1.09707 E=-7.576282 Li pop=0.9083 gap=0.10661 E''=1.72555 min
Count changes found with 0.1 bohr scan step: 1
Critical R=4.139022 bohr = 2.190276 angstrom: 2 -> 4
  merging t=-1.70137, E=-7.428007, Li pop=0.3706
  gap=-0.00626, (oo|vv)-3(ov|ov)=-0.00626 hartree
  pair-angle ratio at distances 4e-5 and 1e-5 bohr: 2.0000
R=3 bohr: lowest two-function energy -7.804346 hartree
R=3 bohr: relaxed full STO-3G RHF -7.862246 hartree
Core-freezing plus omitted-2p cost 0.057901 hartree
no test failed
```
